# Oxygen displacement inferred from a dipole step in a gate stack

## Problem

A gate stack consists of silicon, a thin SiO2 layer, HfO2 and a metal gate. At the boundary between the two oxides, $N=1\times10^{14}\ \mathrm{cm^{-2}}$ oxygen ions, each of charge $-2e$, have moved along the normal towards the SiO2. Each ion leaves a charge $+2e$ at its old site. The space between the old and new positions has relative permittivity $\varepsilon_r=6$. The electrostatic potential, averaged along the interface, is higher by $\Delta V=0.5\ \mathrm V$ on the gate side than on the silicon side when there is no field outside the displaced layer.

How far, on average, have the ions moved? Which assumptions does the answer depend on most?

The $z$ axis points from silicon to gate, $q=2e$ is the magnitude of the ionic charge, and $d$ is the mean displacement, counted positive towards the silicon. The old and new charges balance, so the layer as a whole is neutral. The permittivity describes the response of everything except the displacement being sought: the electrons and the other ions. If it also contained that displacement, the same motion would be counted twice, once as a source and once as screening.

## First estimate by scaling

One displaced ion and the charge it left behind form a dipole of moment $qd$. At a height $z\gg d$ directly above its centre, the two Coulomb potentials nearly cancel:

$$
\frac{q}{4\pi\varepsilon_0\varepsilon_r}
\left(\frac{1}{z-d/2}-\frac{1}{z+d/2}\right)
\approx\frac{qd}{4\pi\varepsilon_0\varepsilon_r z^2}.
$$

The sign is positive because the positive charge is the nearer one. Dipoles much farther away sideways than $z$ contribute less individually. As a rough count, let all dipoles within a lateral radius $z$ contribute the full amount, and ignore the others. There are $\pi z^2N$ of them, so the potential above the layer is about

$$
\pi z^2N\,\frac{qd}{4\pi\varepsilon_0\varepsilon_r z^2}
=\frac{Nqd}{4\varepsilon_0\varepsilon_r}.
$$

The height has cancelled: the contribution of each dipole falls as $1/z^2$, while the number that matters grows as $z^2$. The layer therefore produces a constant potential on each side, not one that decays with distance. Below the layer the potential has the opposite sign, so the step is twice this value:

$$
\Delta V\sim\frac{Nqd}{2\varepsilon_0\varepsilon_r},
\qquad
d_{\rm est}\sim\frac{2\varepsilon_0\varepsilon_r\,\Delta V}{Nq}.
$$

With $N=1\times10^{18}\ \mathrm{m^{-2}}$ and $q=3.2\times10^{-19}\ \mathrm C$,

$$
d_{\rm est}\sim
\frac{2(8.85\times10^{-12})(6)(0.5)}{0.32}\ \mathrm m
\approx1.7\times10^{-10}\ \mathrm m .
$$

The estimate is about 1.7 angstrom. Its dependence on $N$, $q$, $\varepsilon_r$ and $\Delta V$ should be sound, but its numerical factor rests on a crude count.

## Exact solution of the sheet model

Average the charge along the interface. The oxygen ions become a plane of charge per area $-\sigma$, and the vacated sites a plane of charge $+\sigma$, a distance $d$ nearer the gate. Here

$$
\sigma=Nq=(10^{18}\ \mathrm{m^{-2}})(2)(1.6022\times10^{-19}\ \mathrm C)
=0.3204\ \mathrm{C/m^2}.
$$

In engineering units this is $32.04\ \mathrm{\mu C/cm^2}$.

Let $D$ be the $z$ component of the electric displacement field. Gauss's law says that $D$ rises by the enclosed charge per area when a charged plane is crossed in the direction of increasing $z$. Below both planes $D=0$, by the condition stated in the problem. Crossing the oxygen plane gives $D=-\sigma$. Crossing the vacated plane adds $+\sigma$ and returns $D$ to zero. Between the planes, therefore,

$$
E_z=\frac{D}{\varepsilon_0\varepsilon_r}
=-\frac{\sigma}{\varepsilon_0\varepsilon_r}.
$$

The field points towards the silicon, from positive to negative charge. Since $E_z=-d\phi/dz$, the potential rises towards the gate:

$$
\Delta V=-\int E_z\,dz
=\frac{\sigma d}{\varepsilon_0\varepsilon_r}
=\frac{Nqd}{\varepsilon_0\varepsilon_r}.
$$

Multiplying by $\varepsilon_0\varepsilon_r$ and dividing by $Nq$ gives

$$
d=\frac{\varepsilon_0\varepsilon_r\,\Delta V}{Nq}
=\frac{(8.8542\times10^{-12})(6)(0.5)}{0.3204}\ \mathrm m
=8.29\times10^{-11}\ \mathrm m .
$$

The inferred displacement is **0.83 angstrom**, or 0.083 nm. Within the model, each further 0.1 angstrom of mean displacement adds 60.3 mV to the step.

### What the gate measures

Suppose now that a uniform displacement field $D_0$ also crosses the stack. The charged planes add their own field to it, so the total potential difference between the gate end and the silicon end is

$$
V=-D_0\sum_i\frac{t_i}{\varepsilon_0\varepsilon_i}
+\frac{\sigma d}{\varepsilon_0\varepsilon_r},
$$

where $t_i$ and $\varepsilon_i$ are the thickness and relative permittivity of each layer. At flat band there is no field at the silicon surface, so $D_0=0$ and the sum vanishes. Compared with the same stack without the dipole, the flat-band voltage is shifted by $+\Delta V$. The permittivities outside the two planes do not enter.

A numerical solution of Poisson's equation tested this for about 1.0 nm of SiO2, 0.25 nm of material with permittivity 6 containing both planes, and 3.0 nm of HfO2. With outer permittivities 3.9 and 20, the bias that removed the field at the silicon end was 0.50000 V. Replacing these values by 9 and 2, with the charges and thicknesses held fixed, again gave 0.50000 V.

The result changes if the layer is not neutral. A net charge per area $Q$ at the interface, with zero field on the silicon side, leaves $D=Q$ in the HfO2 above it. This adds $-Qt/(\varepsilon_0\varepsilon_{\rm HfO_2})$ to the flat-band voltage, where $t$ is the HfO2 thickness. That term grows with $t$, whereas the dipole step does not. Varying the HfO2 thickness can therefore separate the two, provided that the interface stays the same, there is no other fixed charge in the stack, and the contribution of the metal contact is known. Charge at the boundary between silicon and SiO2, for example, adds one term that grows with $t$ and another that does not. The second could be mistaken for part of the dipole step.

## Comparison of the two answers

The estimate is twice the exact sheet result, whatever the input values. The reason appears when the dipoles are summed properly. A dipole at lateral distance $\rho$ is a distance $\sqrt{\rho^2+z^2}$ away, and its potential contains the cosine of the angle from the normal, $z/\sqrt{\rho^2+z^2}$. A ring of radius $\rho$ holds $2\pi\rho N\,d\rho$ dipoles. A circular patch of radius $R$ then gives, above its centre,

$$
\phi(z)=\frac{Nqd}{4\pi\varepsilon_0\varepsilon_r}
\int_0^R\frac{2\pi\rho z\,d\rho}{(\rho^2+z^2)^{3/2}}
=\frac{Nqd}{2\varepsilon_0\varepsilon_r}
\left(1-\frac{z}{\sqrt{z^2+R^2}}\right).
$$

The integral follows from $\int\rho(\rho^2+z^2)^{-3/2}d\rho=-(\rho^2+z^2)^{-1/2}$.

For $R\to\infty$ the bracket becomes 1. The potentials on the two sides are then $\pm Nqd/(2\varepsilon_0\varepsilon_r)$, and their difference is the step found from Gauss's law. For $R=z$, the bracket is $1-1/\sqrt2=0.29$. The dipoles within a radius $z$ thus supply 29% of the potential, while the estimate credited them with 50%. The remaining 71% comes from farther out, and the estimate gave that region nothing. The two errors partly cancel, leaving the factor of two.

The formula also shows when an interface counts as infinite. For charge spread evenly over the dipole region, the step is fully developed at heights much smaller than the region's lateral size. If oxygen has moved only in a single small patch, the potential above its centre, at heights comparable with the patch radius, is smaller than that of an infinite sheet with the same density of displaced ions as the patch.

## Discrete ions and thermal motion

The mean spacing of the displaced ions is $a=N^{-1/2}=1.00$ nm, about twelve times the displacement. A continuous sheet may seem a poor picture of such sparse charges. It nevertheless gives the laterally averaged potential if the permittivity does not vary along the interface, because averaging Poisson's equation in that direction then leaves just the average charge. Discreteness appears as a lateral variation about that average.

Its size depends on how the ions are arranged. Take first a regular arrangement, a square lattice in a uniform medium with $\varepsilon_r=6$, and measure $z$ from the plane midway between the charges. The charge density of each plane contains lateral waves of wavenumber $G$, each with amplitude $\sigma$. Away from a plane, Laplace's equation makes the corresponding potential decay as $e^{-G|z-z_0|}$, where $z_0$ is the position of the plane. The jump in slope at the plane fixes its amplitude at $\sigma/(2\varepsilon_0\varepsilon_rG)$. Above both planes, the positive and negative contributions give

$$
\phi_G(z)=\frac{\sigma}{2\varepsilon_0\varepsilon_rG}
\left[e^{-G(z-d/2)}-e^{-G(z+d/2)}\right]
=\frac{\Delta V}{2}\,e^{-Gz}\,
\frac{\sinh(Gd/2)}{Gd/2}.
$$

The last form uses $\sigma/(\varepsilon_0\varepsilon_r)=\Delta V/d$. The four longest waves have $G=2\pi/a$. Their cosines add to $+4$ above an ion and $-4$ above the centre of a lattice cell, so the leading difference between these points is

$$
\delta\phi=4\,\Delta V\,e^{-2\pi z/a}\,
\frac{\sinh(\pi d/a)}{\pi d/a}.
$$

At $z=1$ nm this gives 3.78 mV, less than 1% of the step. A direct sum of Coulomb potentials also gave 3.78 mV. That sum used circular patches of radius 400 and 800 lattice spacings, extrapolated to infinite radius. Between points 2 nm above and below an ion, the same method gave a step of 0.50001 V. Closer to the lattice the lateral variation grows steeply, and the shorter waves must be included as well.

Displaced ions in a real oxide need not form a lattice. If their positions are random and independent, the variances of their potentials add. For $z\gg d$ in the same uniform medium, the rms variation is

$$
\phi_{\rm rms}=\left[N\int_0^\infty
\left(\frac{qd\,z}{4\pi\varepsilon_0\varepsilon_r(\rho^2+z^2)^{3/2}}\right)^2
2\pi\rho\,d\rho\right]^{1/2}
=\frac{\Delta V}{4z\sqrt{2\pi N}} .
$$

This is about 50 mV at $z=1$ nm, a tenth of the step, and it falls only as $1/z$. At heights of 1 nm and more, disorder therefore matters far more than discreteness alone. The different permittivities of a real stack change the number. Its metal gate, whose surface is an equipotential, also makes the variation fall faster than $1/z$ as the gate is approached. On the silicon side the gate does not reduce the variation. The image of each dipole points the same way as the dipole and adds to its potential there: in the uniform medium, a gate 3 nm above the layer raises the value 1 nm below the layer from 50 to 53 mV. For the stack used above, on silicon of permittivity 11.7 without free carriers, the rms variation at the silicon surface is about 40 mV. Where the variation is large, a single potential no longer describes what a localized electron experiences.

Thermal motion can be treated by superposition. In a uniform medium, an ion displaced by $d_i$ contributes to the averaged step in proportion to $qd_i$. The total depends on the mean of $d_i$, not on its spread. In the Poisson calculation with outer permittivities 3.9 and 20, a symmetric spread of 0.1 angstrom rms, a rough size for thermal vibration, left the flat-band shift at 0.50000 V. This holds while the ions remain within the region of permittivity 6. Temperature can still alter the step by changing the mean displacement or the permittivity.

## Reading the result for a real stack

The answer depends most on the permittivity and the number of displaced ions. The permittivity is the harder of the two to define. A macroscopic $\varepsilon_r$ is an average over many atoms, but here it is applied across less than one bond length. Rough bulk values are 3.9 for SiO2 and 20 for HfO2. With $N$, $q$ and $\Delta V$ held fixed, they would give displacements of 0.54 and 2.76 angstrom respectively. The value 6 can be motivated by a sharp boundary halfway between the charged planes. The potential drops in the two halves add:

$$
\Delta V=\frac{\sigma}{\varepsilon_0}\,\frac d2
\left(\frac1{\varepsilon_1}+\frac1{\varepsilon_2}\right)
=\frac{\sigma d}{\varepsilon_0\varepsilon_{\rm eff}},
\qquad
\varepsilon_{\rm eff}=\frac{2}{1/3.9+1/20}=6.53 .
$$

The lower permittivity dominates because the field is larger there. With the displacement kept at 0.829 angstrom, this arrangement gives a step of 0.460 V, a value that the Poisson solution reproduced. The effective value lies near 6 only because the boundary was placed halfway. Moving the boundary between the two charged planes would give any value from 3.9 to 20. The value 6 is therefore a possible choice, not a derived one, and continuum electrostatics may itself be inaccurate at this scale.

The charge is also uncertain. The formal value $2e$ assumes fully ionic bonding, whereas the polarization produced by moving an ion is governed by an effective charge that includes the accompanying shift of electrons. If that charge were $2.5e$, with the other inputs unchanged, the displacement would be 0.66 angstrom. Such a charge is defined at zero average field, so the electrons' response to the field between the planes still belongs in the permittivity.

The assumed number of ions is modest. A rough HfO2 density of $10\ \mathrm{g/cm^3}$ implies, from the two-thirds power of the oxygen number per volume, about $1.5\times10^{15}$ oxygen ions per $\mathrm{cm^2}$ in one layer. The displaced ions are about 7% of these. If more ions took part, each would need to move less, in inverse proportion if the permittivity stayed at 6. A full layer would then need a mean displacement of only about 0.06 angstrom. The count depends on orientation: a single (111) oxygen plane of the fluorite structure holds about $0.9\times10^{15}\ \mathrm{cm^{-2}}$, which would give about 0.09 angstrom. Because the permittivity excludes the motion of the displaced ions, it would in fact be lower for a full layer, and the displacement smaller still. The uncertainty in $N$ can therefore outweigh that in the permittivity.

The average field between the planes is 60.3 MV/cm, about 12 times a rough breakdown field of 5 MV/cm for HfO2 (SiO2 withstands roughly twice as much). This does not by itself predict breakdown. A breakdown field is an average over a film many atoms thick. Here the laterally averaged drop is only 0.5 V, across less than one bond length. Close to an individual ion the local field and the local drop can be much larger, and midway between widely spaced ions they are much smaller.

Flat-band shifts attributed to dipoles at HfO2/SiO2 interfaces are roughly a few tenths of a volt, so the step assumed here is on the large side. A measured shift may also contain fixed charge and changes at the metal contact. Even after these have been removed, the voltage determines the combination $Nqd/\varepsilon_r$, not the displacement alone. The value 0.83 angstrom is therefore the displacement required by the stated density, charge and permittivity. It is not evidence that oxygen ions have moved by that amount, which would need separate structural information. The computed values are collected in the numerical output below.

## Table of computed values

```
Displaced ion density: 1.0e+14 cm^-2
Ion charge magnitude: 2 e
Elementary charge: 1.6022e-19 C
Vacuum permittivity: 8.8542e-12 F/m
Relative permittivity of layer: 6.0
Required potential step: 0.500 V
Areal charge: 32.04 uC/cm^2
Areal charge in SI: 0.3204 C/m^2
Average field between planes: 60.3 MV/cm
Displacement: 0.829 angstrom
Displacement: 0.0829 nm
Step per 0.1 angstrom: 60.3 mV
Rough permittivity, SiO2: 3.9
Rough permittivity, HfO2: 20.0
Flat-band shift, Poisson, full stack: 0.50000 V
Same, outer permittivities 9 and 2: 0.50000 V
Rough thermal spread: 0.10 angstrom rms
Flat-band shift with thermal spread: 0.50000 V
Series permittivity, half SiO2 half HfO2: 6.53
Step with that sharp boundary, same d: 0.460 V
Lattice spacing of discrete ions: 1.00 nm
Step from explicit lattice sum: 0.50001 V
Lateral variation at 1 nm, lattice sum: 3.78 mV
Lateral variation, formula: 3.78 mV
d if permittivity is that of SiO2: 0.54 angstrom
d if permittivity is that of HfO2: 2.76 angstrom
Raised ion charge: 2.50 e
d with raised ion charge: 0.66 angstrom
Rough breakdown field: 5.0 MV/cm
Average field / breakdown: 12.1
Rough HfO2 mass density: 10.0 g/cm^3
Oxygen per HfO2 layer: 1.5e+15 cm^-2
Fraction displaced: 7 %
```
